\section*{Phason modes: relaxation, diffuse scattering, propagation}

\textbf{Conventions.} Fields in a periodic box of volume $V$ are expanded as $w(\mathbf r)=\sum_{\mathbf q}w_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$, with real wavevector $\mathbf q=q\hat{\mathbf q}$. Time dependence is $e^{-i\omega t}$, so a decaying mode has $\mathrm{Im}\,\omega<0$. Statistics are classical, at temperature $T$. Wavelengths are long compared with the lattice periods. A phason field $w$ is one whose uniform shift leaves the free energy $F$ unchanged.

\subsection*{Problem 1: phason coordinate of a composite}
Two subsystems have periods $c_1,c_2$ along a common axis $c$, with $c_1/c_2$ irrational. Their displacements along $c$ are $u_1,u_2$, and their masses per volume of composite are $\rho_1,\rho_2$. Separate the relative motion from the centre of mass. Find how each enters the phase of a reflection with indices $(m,n)$, whose $c$ component is $G_c=2\pi m/c_1+2\pi n/c_2$.

\textbf{Solution.} Put $\rho=\rho_1+\rho_2$ and
\begin{equation}
U=\frac{\rho_1u_1+\rho_2u_2}{\rho},\qquad w=u_1-u_2,\qquad \mu=\frac{\rho_1\rho_2}{\rho}.
\end{equation}
Then $u_1=U+\rho_2w/\rho$ and $u_2=U-\rho_1w/\rho$. The kinetic energy density becomes
\begin{equation}
\tfrac12\rho_1\dot u_1^2+\tfrac12\rho_2\dot u_2^2=\tfrac12\rho\,\dot U^2+\tfrac12\mu\,\dot w^2 .
\end{equation}
The Fourier component $(m,n)$ of the density carries the factor $e^{-i\Phi}$ with
\begin{equation}
\Phi=\frac{2\pi m}{c_1}u_1+\frac{2\pi n}{c_2}u_2=G_cU+G_\perp w,
\end{equation}
\begin{equation}
G_\perp=\frac{1}{\rho}\left(\frac{2\pi m}{c_1}\rho_2-\frac{2\pi n}{c_2}\rho_1\right).
\label{gperp}
\end{equation}
We take $F$ to be independent of a uniform $w$: the sliding mode is unpinned. Hence $w$ is a phason coordinate with one component.

\subsection*{Problem 2: relaxation rate}
Let $w$ have components $w_i$ and let
\begin{equation}
F=\tfrac12\int K_{i\alpha j\beta}\,\partial_\alpha w_i\,\partial_\beta w_j\,d^3r ,
\end{equation}
summed over repeated indices. The field is not conserved and relaxes by $\partial_tw_i=-\Gamma\,\delta F/\delta w_i$, with $\Gamma>0$ a scalar. Find the decay rates. Compare a conserved field with the same $F$.

\textbf{Solution.} Integration by parts gives $\delta F/\delta w_i=-K_{i\alpha j\beta}\partial_\alpha\partial_\beta w_j$. Define the matrix $K_{ij}(\hat{\mathbf q})=K_{i\alpha j\beta}\hat q_\alpha\hat q_\beta$, taken symmetric and positive definite. In Fourier space
\begin{equation}
\dot w_{\mathbf q}=-\Gamma q^2K(\hat{\mathbf q})\,w_{\mathbf q}.
\end{equation}
Along the eigenvector of $K(\hat{\mathbf q})$ with eigenvalue $\kappa_s$ the rate is
\begin{equation}
\boxed{\;\frac1{\tau_s}=\Gamma\,\kappa_s(\hat{\mathbf q})\,q^2\;}
\label{rate}
\end{equation}
The factor $q^2$ comes from $F$, which depends on gradients of $w$.

A conserved field obeys $\partial_tw=-\nabla\cdot\mathbf J$ with $\mathbf J=-M\nabla(\delta F/\delta w)$. The two further derivatives change the rate to $M\kappa_sq^4$.

For the one-component sliding mode, take $F$ isotropic across $c$. With $\theta$ the angle between $\mathbf q$ and $c$,
\begin{equation}
K(\hat{\mathbf q})=K_\parallel\cos^2\theta+K_\perp\sin^2\theta .
\label{kdir}
\end{equation}

\subsection*{Problem 3: thermal amplitude}
Find $\langle w_{i,\mathbf q}w_{j,\mathbf q}^*\rangle$ for the $F$ of Problem 2.

\textbf{Solution.} In Fourier components
\begin{equation}
F=\frac V2\sum_{\mathbf q}q^2\,w_{\mathbf q}^\dagger K(\hat{\mathbf q})w_{\mathbf q}.
\end{equation}
Since $w$ is real, $w_{-\mathbf q}=w_{\mathbf q}^*$. The terms $\mathbf q$ and $-\mathbf q$ are equal, so each independent complex vector has the weight
\begin{equation}
\exp\left(-\frac{Vq^2}{k_BT}\,w_{\mathbf q}^\dagger K w_{\mathbf q}\right).
\end{equation}
For one complex variable with weight $e^{-a|z|^2}$,
\begin{equation}
\langle|z|^2\rangle=\frac{\int_0^\infty r^3e^{-ar^2}dr}{\int_0^\infty re^{-ar^2}dr}=\frac1a .
\end{equation}
Applying this along each eigenvector of $K$ gives
\begin{equation}
\langle w_{i,\mathbf q}w_{j,\mathbf q}^*\rangle=\frac{k_BT}{Vq^2}\,[K^{-1}(\hat{\mathbf q})]_{ij}.
\label{equi}
\end{equation}
A kinetic energy that depends on $\dot w$ alone factorises out of the Boltzmann weight. Equation \eqref{equi} therefore holds with or without inertia.

\subsection*{Problem 4: diffuse intensity}
Near a reflection the scattering amplitude at offset $\mathbf q$ is
\begin{equation}
A_{\mathbf q}=\frac{A_0}{V}\int e^{-i\mathbf q\cdot\mathbf r}e^{-i\phi(\mathbf r)}d^3r,\qquad \phi=\mathbf G_\perp\cdot w .
\end{equation}
Find the diffuse intensity to first order in the correlation of $\phi$.

\textbf{Solution.} The uniform part of $w$ shifts the phase of $A_{\mathbf q}$ and drops out of $|A_{\mathbf q}|^2$, so the sum over modes omits it. Let $C(\mathbf r)=\langle\phi(\mathbf r)\phi(0)\rangle$. The weight is Gaussian, hence
\begin{equation}
\langle e^{-i[\phi(\mathbf r)-\phi(0)]}\rangle=e^{-C(0)}e^{C(\mathbf r)},
\end{equation}
\begin{equation}
\langle|A_{\mathbf q}|^2\rangle=|A_0|^2e^{-C(0)}\frac1V\int e^{-i\mathbf q\cdot\mathbf r}\,[1+C(\mathbf r)+\dots]\,d^3r .
\end{equation}
The 1 gives the Bragg peak at $\mathbf q=0$, with $I_{\rm Bragg}=|A_0|^2e^{-C(0)}$. The next term is the Fourier component of $C$, which follows from \eqref{equi}:
\begin{equation}
\boxed{\;\frac{I(\mathbf q)}{I_{\rm Bragg}}=\frac{k_BT}{Vq^2}\;\mathbf G_\perp\cdot K^{-1}(\hat{\mathbf q})\cdot\mathbf G_\perp\;}
\label{diffuse}
\end{equation}
This is the ratio for one mode of the box. There are $V\,d^3q/(2\pi)^3$ modes in $d^3q$, so $V$ cancels from intensities integrated over $\mathbf q$.

For the sliding mode, \eqref{kdir} makes the surfaces of equal intensity ellipsoids, $K_\parallel q_c^2+K_\perp q_t^2=\text{const}$, where $q_c$ and $q_t$ are the components of $\mathbf q$ along and across $c$. Summing \eqref{diffuse} over $0<q<Q$ gives
\begin{equation}
P=\frac{k_BT\,G_\perp^2\,Q}{2\pi^2}\int_0^1\frac{dx}{K_\perp+(K_\parallel-K_\perp)x^2},
\end{equation}
with $x=\cos\theta$. For $K_\parallel>K_\perp$ this is
\begin{equation}
P=\frac{k_BT\,G_\perp^2\,Q}{2\pi^2}\;\frac{\arctan\sqrt{K_\parallel/K_\perp-1}}{\sqrt{K_\perp(K_\parallel-K_\perp)}} .
\label{pint}
\end{equation}

\subsection*{Problem 5: inertia and propagation}
In the composite of Problem 1 let the subsystems exert a friction force density $\mp\eta\dot w$ on each other. Let $F$ contain no product of gradients of $U$ and $w$. Find the dispersion of the sliding mode and the condition for propagation, meaning $\mathrm{Re}\,\omega\neq0$ at real $q$.

\textbf{Solution.} The equations of motion are
\begin{equation}
\rho_1\ddot u_1=-\frac{\delta F}{\delta u_1}-\eta\dot w,\qquad
\rho_2\ddot u_2=-\frac{\delta F}{\delta u_2}+\eta\dot w ,
\end{equation}
\begin{equation}
\frac{\delta F}{\delta u_1}=\frac{\rho_1}{\rho}\frac{\delta F}{\delta U}+\frac{\delta F}{\delta w},\qquad
\frac{\delta F}{\delta u_2}=\frac{\rho_2}{\rho}\frac{\delta F}{\delta U}-\frac{\delta F}{\delta w}.
\end{equation}
Divide by the densities and subtract. The terms in $U$ cancel:
\begin{equation}
\mu\ddot w=-\frac{\delta F}{\delta w}-\eta\dot w .
\end{equation}
With $g=\eta/\mu$ and $v^2(\hat{\mathbf q})=K(\hat{\mathbf q})/\mu$,
\begin{equation}
\omega^2+ig\omega=v^2q^2,\qquad
\omega=-\frac{ig}{2}\pm\sqrt{v^2q^2-\frac{g^2}{4}} .
\end{equation}
The root has a real part if
\begin{equation}
\boxed{\;q>q_*(\hat{\mathbf q})=\frac{g}{2v(\hat{\mathbf q})}\;}
\end{equation}
For $q<q_*$ both roots are imaginary. The slower one decays at the rate
\begin{equation}
\gamma=\frac g2-\sqrt{\frac{g^2}{4}-v^2q^2}
=\frac{v^2q^2}{g}\;\frac{2}{1+\sqrt{1-(q/q_*)^2}} .
\label{slow}
\end{equation}
As $q\to0$ this becomes $v^2q^2/g=Kq^2/\eta$, which is \eqref{rate} with $\Gamma=1/\eta=1/(\mu g)$. At $q=q_*$ the rate is twice the diffusive expression.

\subsection*{Problem 6: spectrum of the diffuse intensity}
Friction without memory acts as in Problem 5. Find how \eqref{diffuse} is distributed over frequency, and when the spectrum has a maximum at $\omega\neq0$.

\textbf{Solution.} For $t>0$ the correlation $\langle w_{\mathbf q}(t)w^*_{\mathbf q}(0)\rangle$ obeys the averaged equation of motion. Its initial slope is zero, because $w$ and $\dot w$ are uncorrelated at equal times. Its Fourier transform, normalised to unit area over all real $\omega$, is
\begin{equation}
S(\omega)=\frac1\pi\,\frac{g\,\Omega^2}{(\Omega^2-\omega^2)^2+g^2\omega^2},\qquad \Omega=vq .
\end{equation}
The unit area means that the frequency-integrated intensity is \eqref{diffuse} for every $g>0$. As $q\to0$ with $\omega\tau$ fixed,
\begin{equation}
S(\omega)\to\frac{1}{\pi}\,\frac{\tau}{1+\omega^2\tau^2},\qquad \frac1\tau=\frac{v^2q^2}{g},
\end{equation}
a Lorentzian of half width $1/\tau$ centred at $\omega=0$.

The denominator is quadratic in $\omega^2$, with its minimum at $\omega^2=\Omega^2-g^2/2$. A maximum of $S$ at $\omega\neq0$ therefore requires $q>\sqrt2\,q_*$. For $q_*<q\le\sqrt2\,q_*$ the mode propagates, yet its spectrum has a single maximum, at $\omega=0$.

\subsection*{Problem 7: sliding mode of Sr$_{14}$Cu$_{24}$O$_{41}$}
Treat the chain--ladder composite as the model of Problem 1, with chains as subsystem 1 and ladders as subsystem 2. All material parameters here are assumed:
\begin{itemize}
\item periods $c_1=$ 0.28 nm and $c_2=$ 0.39 nm, rounded from values with an irrational ratio;
\item densities $\rho_1=$ 1500 and $\rho_2=$ 4000 kg/m$^3$;
\item stiffnesses $K_\parallel=$ 40 GPa and $K_\perp=$ 10 GPa;
\item damping $g=$ 1 ps$^{-1}$.
\end{itemize}
The temperature is 300 K. Find (a) the propagation thresholds, (b) the relaxation times at $q=$ 0.02 nm$^{-1}$, (c) the character of the mode at $q=$ 0.1 nm$^{-1}$, and (d) the diffuse fraction $P$ within $Q=$ 1 nm$^{-1}$ of three reflections.

\textbf{Solution.} (a) The reduced density is $\mu=$ 1090 kg/m$^3$. The speeds are $v=$ 6.06 km/s along $c$ and 3.03 km/s across it. The thresholds are
\begin{center}
$q_*=$ 0.0826 nm$^{-1}$ along $c$, \quad $q_*=$ 0.165 nm$^{-1}$ across $c$.
\end{center}

(b) The wavevector lies below both thresholds. The diffusive law \eqref{rate} with $\Gamma=1/(\mu g)$ gives $\tau=$ 68.2 ps along $c$ and 273 ps across it. Along $c$ the full rate \eqref{slow} exceeds the diffusive one by the factor 1.015.

(c) Along $c$ this wavevector lies between $q_*$ and $\sqrt2\,q_*=$ 0.117 nm$^{-1}$. The mode propagates with $\mathrm{Re}\,\omega/2\pi=$ 54.4 GHz, but its spectrum peaks at $\omega=0$. Across $c$ the same wavevector is below threshold, and the mode is overdamped.

(d) Equations \eqref{gperp} and \eqref{pint} give
\begin{center}
\begin{tabular}{lcc}
reflection $(m,n)$ & $G_\perp$ (nm$^{-1}$) & $P$ (\%)\\ \hline
chain $(2,0)$ & 32.6 & 1.35\\
ladder $(0,2)$ & −8.79 & 0.0980\\
mixed $(1,1)$ & 11.9 & 0.180
\end{tabular}
\end{center}
Of the three, the chain reflection has the largest phason diffuse fraction: the lighter subsystem takes the larger share of the relative displacement, and its period is the shorter. At equal $q$ the diffuse intensity across $c$ is 4.00 times that along $c$, and the relaxation time from the diffusive law \eqref{rate} is longer by the same factor. Both ratios equal $K_\parallel/K_\perp$, since intensity and diffusive relaxation time are each proportional to $1/K(\hat{\mathbf q})$.